# Kick-out diffusion of gold in silicon and its inverse-square law

## 1. A case with unlimited gold supply

Gold moves quickly through silicon as an interstitial atom, $\mathrm{Au}_i$, but most of it ends on lattice sites as substitutional gold, $\mathrm{Au}_s$. In the kick-out reaction

$$\mathrm{Au}_i\rightleftharpoons \mathrm{Au}_s+I ,$$

the gold atom takes a lattice site and the displaced silicon atom becomes a self-interstitial $I$. Every gold atom that settles creates one self-interstitial.

Let $C_i$, $C_s$ and $C_I$ be the concentrations of the three species. The label "eq" marks their values in equilibrium with the wafer surface. If the reaction is fast compared with diffusion, mass action holds at every point:

$$\frac{C_sC_I}{C_i}=\frac{C_s^{eq}C_I^{eq}}{C_i^{eq}} .$$

Suppose first that interstitial gold arrives so easily that $C_i=C_i^{eq}$ throughout the wafer. Then

$$C_I=\frac{A}{C_s},\qquad A=C_I^{eq}C_s^{eq}. \tag{1}$$

Where there is little substitutional gold, there are many self-interstitials. They must leave before more gold can settle.

Let $R$ be the net kick-out rate per volume, $x$ the depth coordinate and a prime a derivative with respect to $x$. With no sinks in the bulk and a constant diffusivity $D_I$,

$$\frac{\partial C_s}{\partial t}=R,\qquad
\frac{\partial C_I}{\partial t}=D_IC_I''+R .$$

Subtracting the second equation from the first removes $R$:

$$\frac{\partial (C_s-C_I)}{\partial t}=-D_IC_I'' . \tag{2}$$

If the stored self-interstitials are few beside the substitutional gold, $C_I$ can be dropped on the left. From (1), $C_I'=-(A/C_s^2)C_s'$, so the two minus signs cancel:

$$\frac{\partial C_s}{\partial t}
=\frac{\partial}{\partial x}\left(\frac{D_IA}{C_s^2}\frac{\partial C_s}{\partial x}\right),
\qquad
D_{\rm eff}=\frac{D_IC_I^{eq}C_s^{eq}}{C_s^2}. \tag{3}$$

This is the inverse-square law. It does not describe jumps of substitutional gold, which is immobile in this model. The moving self-interstitials flow outward, and their removal lets the gold profile fill in. One factor $1/C_s$ reflects their larger concentration where gold is scarce. The other arises because a given relative change of $C_s$ is a smaller absolute change when $C_s$ is small.

The storage term can be restored without further approximation. Differentiating (1) in time gives $\partial C_I/\partial t=-(A/C_s^2)\,\partial C_s/\partial t$, and (2) becomes

$$\left(1+\frac{A}{C_s^2}\right)\frac{\partial C_s}{\partial t}
=\frac{\partial}{\partial x}\left(\frac{D_IA}{C_s^2}\frac{\partial C_s}{\partial x}\right).$$

By (1), $A/C_s^2=C_I/C_s$. The law therefore needs $C_I\ll C_s$, or $C_s\gg\sqrt{C_I^{eq}C_s^{eq}}$. The divergence of (3) at $C_s=0$ lies outside its range.

These are classical rate equations. They contain no $\hbar$ and keep their form in atomic units.

## 2. When the gold supply is finite

Interstitial gold must itself diffuse inward. Its balance, with diffusivity $D_i$, is

$$\frac{\partial C_i}{\partial t}=D_iC_i''-R .$$

Adding the self-interstitial balance again removes $R$:

$$\frac{\partial(C_i+C_I)}{\partial t}=D_iC_i''+D_IC_I'' .$$

Both mobile species are assumed to store little compared with $C_s$. The left side is then negligible beside $\partial C_s/\partial t$, which sets the size of each term on the right. Hence $D_iC_i+D_IC_I$ has no curvature and is linear in $x$. Both faces are held at equilibrium, so it has the same value at each and is constant across the wafer.

Define the scaled quantities

$$u=\frac{C_s}{C_s^{eq}},\quad y=\frac{C_I}{C_I^{eq}},\quad z=\frac{C_i}{C_i^{eq}},\quad
\rho=\frac{D_IC_I^{eq}}{D_iC_i^{eq}},\quad D_*=\frac{D_IC_I^{eq}}{C_s^{eq}} .$$

Dividing the constant sum by $D_iC_i^{eq}$ gives $z+\rho y=1+\rho$. Mass action reads $uy=z$. Substitution yields $(u+\rho)y=1+\rho$, and therefore

$$y=\frac{1+\rho}{u+\rho},\qquad y'=-\frac{1+\rho}{(u+\rho)^2}\,u' .$$

In scaled form, (2) without storage is $\partial u/\partial t=-D_*y''$. Thus

$$\boxed{D_{\rm eff}=D_*\frac{1+\rho}{(u+\rho)^2}} \tag{4}$$

The parameter $\rho$ compares the ability of self-interstitials to leave with the ability of gold to enter. Three regimes follow.

- **Self-interstitial removal controls:** $\rho\ll1$ and $u\gg\rho$. Equation (4) becomes $D_*/u^2$, which is (3).
- **Very dilute gold:** $u\ll\rho\ll1$. The diffusivity levels off near $D_*/\rho^2$, because supply now matters. This regime exists only if storage is still negligible there, which requires $C_I^{eq}/C_s^{eq}\ll\rho^2$ and $C_i^{eq}/C_s^{eq}\ll\rho$.
- **Gold supply controls:** $\rho\gg1$. Since $u\le1$, $D_{\rm eff}$ is nearly constant and tends to $D_*/\rho=D_iC_i^{eq}/C_s^{eq}$.

The local exponent shows the passage between them:

$$\frac{d\ln D_{\rm eff}}{d\ln u}=-\frac{2u}{u+\rho}. \tag{5}$$

It approaches $-2$ for $u\gg\rho$ and equals $-1$ at $u=\rho$.

## 3. Gold entering a wafer

Take a wafer occupying $-L<x<L$, free of gold at the start. For $\rho\to0$ we must solve

$$\frac{\partial u}{\partial t}=D_*\frac{\partial}{\partial x}\left(\frac{1}{u^2}\frac{\partial u}{\partial x}\right).$$

The equation is nonlinear, but it becomes linear if position is treated as a function of the gold already counted from the centre. Define

$$s(x,t)=\int_0^x u(x',t)\,dx' .$$

Then $\partial s/\partial x=u$. Integrating the diffusion equation from the centre, where the gradient vanishes by symmetry, gives

$$\frac{\partial s}{\partial t}=D_*\frac{u'}{u^2}.$$

Now invert the relation to obtain $x(s,t)$. At fixed time $\partial x/\partial s=1/u$. At fixed $s$, the condition $ds=0$ gives

$$\frac{\partial x}{\partial t}=-\frac{\partial s/\partial t}{\partial s/\partial x}=-D_*\frac{u'}{u^3}.$$

The second derivative with respect to $s$ is

$$\frac{\partial^2x}{\partial s^2}
=\frac1u\frac{\partial}{\partial x}\left(\frac1u\right)=-\frac{u'}{u^3}.$$

Comparison shows that

$$\frac{\partial x}{\partial t}=D_*\frac{\partial^2x}{\partial s^2}. \tag{6}$$

At the start there is no gold between the faces, so all positions from $-L$ to $L$ share the value $s=0$. As a function of $s$, $x$ is a step from $-L$ to $L$. While the centre is still dilute, $u=1$ at the faces is so large beside the interior value that it may be replaced by infinity. Then $x\to\pm L$ as $s\to\pm\infty$, and the solution of (6) is

$$x=L\,\mathrm{erf}\left(\frac{s}{\sqrt{4D_*t}}\right).$$

Its derivative is

$$\frac1u=\frac{\partial x}{\partial s}
=\frac{L}{\sqrt{\pi D_*t}}\exp\left(-\frac{s^2}{4D_*t}\right).$$

At the centre $s=0$, so

$$u_m=\frac{\sqrt{\pi D_*t}}{L},\qquad
C_m=\frac{\sqrt{\pi D_IC_I^{eq}C_s^{eq}t}}{L}. \tag{7}$$

Elsewhere $u/u_m=\exp[s^2/(4D_*t)]$. Taking the logarithm and inserting it in the solution for $x\ge0$ gives

$$\frac{x}{L}=\mathrm{erf}\sqrt{\ln\frac{C_s}{C_m}} . \tag{8}$$

The growth as $\sqrt t$ has a simple origin. The excess self-interstitials have concentration of order $A/C_m$ and leave with a flux of order $D_IA/(C_mL)$. This must match the gold gain per area, of order $C_mL/t$. Equating the two gives $C_m^2\sim D_IAt/L^2$.

### The centre with finite supply

For finite $\rho$, set $w=u+\rho$. Equation (4) then gives the same nonlinear equation for $w$, with $D_*$ replaced by $D'=(1+\rho)D_*$. The new coordinate is $s=\int_0^x w\,dx'$, and (6) holds with $D'$.

Initially $w=\rho$ inside the wafer. Thus $\partial x/\partial s=1/\rho$ for $|s|<\rho L$ and zero outside, again with the face value treated as infinite. This derivative also obeys the linear diffusion equation. Spreading its initial form with the Gaussian kernel gives, at the centre,

$$\frac1{w_m}=\frac1\rho\int_{-\rho L}^{\rho L}
\frac{e^{-s^2/(4D't)}}{\sqrt{4\pi D't}}\,ds
=\frac1\rho\,\mathrm{erf}\left(\frac{\rho L}{\sqrt{4D't}}\right).$$

Since $u_m=w_m-\rho$,

$$u_m=\rho\left[\frac{1}{\mathrm{erf}\left(\rho L/\sqrt{4D't}\right)}-1\right]. \tag{9}$$

For a small argument $\eta$, $\mathrm{erf}\,\eta\approx2\eta/\sqrt\pi$, and (9) reduces to $u_m\approx\sqrt{\pi D't}/L-\rho$. Limited supply lowers the centre by nearly the fixed amount $\rho$, so its relative effect is largest early on.

## 4. Two other routes for gold

### Dislocations

Dislocations can absorb self-interstitials inside the crystal. If they are dense enough to hold $C_I=C_I^{eq}$, then $y=1$ and mass action gives $z=u$. The total gold balance, $\partial(C_s+C_i)/\partial t=D_iC_i''$, becomes

$$(C_s^{eq}+C_i^{eq})\frac{\partial u}{\partial t}=D_iC_i^{eq}u'' .$$

The effective diffusivity is now constant:

$$D_{\rm eff}=\frac{D_iC_i^{eq}}{C_s^{eq}+C_i^{eq}} .$$

To see how many sinks matter, add a loss $D_I\kappa^2(C_I-C_I^{eq})$ to the self-interstitial balance. For efficient dislocations $\kappa^2$ is of the order of their density. Loss to them competes with escape to the faces when $\kappa^2L^2\sim1$. The inverse-square law in a whole wafer therefore needs $\kappa^2\ll1/L^2$.

### Vacancies

Gold can also settle by filling a vacancy $V$, through $\mathrm{Au}_i+V\rightleftharpoons\mathrm{Au}_s$. This consumes vacancies instead of producing self-interstitials. With rates $R_1$ for kick-out and $R_2$ for vacancy filling, and with little storage of $I$ and $V$,

$$R_1=-D_IC_I'',\qquad R_2=D_VC_V'',\qquad
\frac{\partial C_s}{\partial t}=-D_IC_I''+D_VC_V'' .$$

For unlimited gold supply, the two mass-action laws give $C_I/C_I^{eq}=1/u$ and $C_V/C_V^{eq}=u$. Hence

$$D_{\rm eff}=D_*\left(\frac1{u^2}+\nu\right),\qquad
\nu=\frac{D_VC_V^{eq}}{D_IC_I^{eq}} . \tag{10}$$

The vacancy term matters most near the faces, where $u$ is near one.

## 5. A power-device wafer at 1273 K

Consider a wafer 500 µm thick, annealed for 1 h with both faces at equilibrium. The following are rough values for gold in silicon near this temperature:

- $C_s^{eq}=1.0\times10^{16}$ and $C_i^{eq}=4\times10^{13}\ \mathrm{cm^{-3}}$;
- $C_I^{eq}=8\times10^{11}\ \mathrm{cm^{-3}}$;
- $D_i=1\times10^{-5}$ and $D_I=5\times10^{-6}\ \mathrm{cm^2/s}$.

The products are $D_IC_I^{eq}=4\times10^6$ and $D_iC_i^{eq}=4\times10^8\ \mathrm{cm^{-1}s^{-1}}$. Thus $\rho=0.010$ and

$$D_*=\frac{4\times10^6}{1.0\times10^{16}}=4.0\times10^{-10}\ \mathrm{cm^2/s}.$$

With $L=0.025$ cm and $t=3600$ s, $D_*t/L^2=0.00230$. Equation (7) gives

$$u_m=\sqrt{\pi\times0.00230}=0.085,\qquad C_m=8.5\times10^{14}\ \mathrm{cm^{-3}}.$$

Equation (9) lowers this to $u_m=0.076$, or $7.6\times10^{14}\ \mathrm{cm^{-3}}$. The reduction is 11% of the ideal value, although $\rho$ is only 0.01: the proper comparison is $\rho$ with $u_m$, not with one.

A numerical solution of the separate balances for $\mathrm{Au}_i$, $I$ and $\mathrm{Au}_s$ assumes neither mass action nor an effective diffusivity. Its reaction rate follows from a capture radius of 0.5 nm. It gives these concentrations, with $D_{\rm eff}$ from (4) evaluated at them:

| $x/L$ | $C_s$ ($10^{14}$ cm$^{-3}$) | $D_{\rm eff}$ ($10^{-8}$ cm$^2$/s) |
|---|---|---|
| 0 | 7.4 | 5.7 |
| 0.50 | 9.5 | 3.7 |
| 0.75 | 14.7 | 1.6 |
| 0.90 | 27.5 | 0.50 |

The diffusivity falls more than elevenfold from the centre to $x/L=0.90$. This produces a broad, shallow minimum and steep edges. At the centre the pure law $D_*/u^2$ would give $7.3\times10^{-8}\ \mathrm{cm^2/s}$, so even here finite supply is visible in the local diffusivity.

### How well the formulas hold

An effective diffusivity can be measured in the numerical solution without using (4). The rate of gold gain between the centre and a chosen plane is divided by the concentration gradient at that plane. This was done for $x/L>0.15$ and $u<0.9$.

- For the example, the measured values agree with (4) to 1.0%. Their fitted logarithmic slope is $-1.90$, between the values that (5) gives at the centre and near the faces.
- With $D_i$ raised a hundredfold and all else fixed, they agree with $D_*/u^2$ to about 1%, and the slope is $-2.00$.
- With $D_i$ lowered until $\rho=50$, and the time set to $0.2L^2C_s^{eq}/(D_iC_i^{eq})$ so that gold reaches the centre, the slope is $-0.02$. The exponent $-2$ thus disappears when self-interstitial removal ceases to be the bottleneck.

The infinite face value used in (7) was tested by solving the $1/u^2$ equation with $u=1$ at the faces. The centre is then 1.0% below (7) after 1 h, but only 0.06% below after one hundredth of that time. The largest error of (8) is 0.026 in $x/L$ after 1 h. It has a direct explanation: (8) places $u=1$ at $x/L=\mathrm{erf}\sqrt{\ln(1/u_m)}\approx0.974$, whereas the true face is at 1.

Equation (9) was tested where supply matters more, at $\rho=0.01$ and $\sqrt{\pi D_*t}/L=0.02$. The solution with a finite face value lies 0.3% below it.

The full balances give a centre 2.4% below (9) after 1 h. About half of this comes from the finite face value. The rest comes from storage of the mobile species, which (9) leaves out.

## 6. Limits in a real wafer

Storage sets the earliest range of the law. With the example's equilibrium concentrations, relation (1) for unlimited gold supply puts $C_I=C_s$ at $u=0.009$. In the numerical solution, which includes finite supply, $C_I/C_s$ at the centre after 1 h is 1.3%. Mass action then gives $C_i/C_s\approx4.8\%$, so interstitial gold is the larger store by amount. The formulas neglect the change of each store, however, and that is larger for self-interstitials: their storage lowers $C_m$ after 1 h by 1.0%, that of interstitial gold by about 0.35%. Early in the anneal storage cannot be neglected: $C_I^{eq}/C_s^{eq}=8\times10^{-5}$ is close to $\rho^2=10^{-4}$. The example therefore never shows the dilute plateau of (4), and (9) is unreliable during the first few minutes. The gold-free starting point in Section 3 is therefore an idealization of a short initial stage, not a state in which (3) applies.

For vacancies, take $C_V^{eq}=5\times10^{11}\ \mathrm{cm^{-3}}$ and $D_V=4\times10^{-6}\ \mathrm{cm^2/s}$, also rough values. Then $\nu=0.5$. The vacancy path adds 50% to $D_{\rm eff}$ at the faces but 0.3% at the centre. In the numerical solution with $D_i$ raised a hundredfold, including it raises $C_m$ by only 0.8%, and (10) holds to about 1%. The centre concentration is thus a poor measure of the vacancy contribution for these parameters.

Gold is used in silicon power devices because it introduces recombination centres and shortens carrier lifetime. The example illustrates the transport and is not a device recipe: gold near $7\times10^{14}\ \mathrm{cm^{-3}}$ can exceed the doping of a lightly doped high-voltage layer and change its resistivity. The transport parameters are also rough, so $C_m$ is not a calibrated prediction. Temperature control alone is demanding. By (7), $C_m$ varies as $\sqrt{D_IC_I^{eq}C_s^{eq}}$. With rough activation energies of 4.9 eV for $D_IC_I^{eq}$ and 1.7 eV for $C_s^{eq}$, a furnace 10 K hotter raises $C_m$ by about 26% at fixed time and thickness.

Crystal quality is the assumption with the largest calculated effect. A sink strength $\kappa^2=1/L^2=1600\ \mathrm{cm^{-2}}$ raises the centre concentration by 18%, with the anneal unchanged. At $10^8\ \mathrm{cm^{-2}}$ it reaches $2.8\times10^{15}\ \mathrm{cm^{-3}}$, nearly four times the sink-free value, and $D_{\rm eff}$ is constant at $4.0\times10^{-8}\ \mathrm{cm^2/s}$ to within 0.3%. A profile law found in nearly dislocation-free silicon should not be transferred to damaged material.

Doping is a further condition. With a rough band gap of 0.7 eV and density-of-states masses of 1.1 electron masses, the intrinsic carrier density at 1273 K is about $1\times10^{19}\ \mathrm{cm^{-3}}$. Even saturated gold is only about $10^{-3}$ of this, so gold does not noticeably shift the Fermi level during the anneal. A device layer doped near or above $10^{19}\ \mathrm{cm^{-3}}$ can do so. The equilibrium concentrations of charged species then vary with position, and the constant $D_*$ used here no longer applies. That effect is not included in the numerical output.

## Calculated quantities

```
temperature 1273 K, time 1.0 h
wafer thickness 500 um, half thickness 250 um
C_s_eq 1.0e+16, C_i_eq 4.0e+13 cm^-3
C_I_eq 8.0e+11, C_V_eq 5.0e+11 cm^-3
D_i 1.0e-05, D_I 5.0e-06, D_V 4.0e-06 cm^2/s
capture radius 0.5 nm
D_I C_I_eq 4.00e+06, D_i C_i_eq 4.00e+08 cm^-1 s^-1
Dstar 4.000e-10 cm^2/s, rho 0.0100, nu 0.500
Dstar t/L^2 0.00230
ideal centre: u_m 0.0851, C_m 8.508e+14 cm^-3
finite-supply formula: u_m 0.0758, C_m 7.581e+14 cm^-3
reaction model, example: C_m 7.399e+14 cm^-3
reaction model, D_i x 100: C_m 8.293e+14 cm^-3
x/L from centre | C_s ideal | C_s model (cm^-3) | D_eff 1/u^2 | D_eff with rho (cm^2/s), both at model C_s
  0.00 | 8.508e+14 | 7.399e+14 | 7.307e-08 | 5.727e-08
  0.25 | 8.951e+14 | 7.823e+14 | 6.535e-08 | 5.189e-08
  0.50 | 1.068e+15 | 9.460e+14 | 4.469e-08 | 3.692e-08
  0.75 | 1.649e+15 | 1.471e+15 | 1.847e-08 | 1.636e-08
  0.90 | 3.291e+15 | 2.751e+15 | 5.284e-09 | 4.970e-09
measured D_eff against formula, largest relative deviation:
  example, rho 0.01: 0.89 %
  D_i x 100, pure 1/u^2 law: 1.22 %
  supply control, rho 50: 0.54 %
  dense sinks 1e+08 cm^-2: 0.25 %
  with vacancies: 1.22 %
log-log slope of D_eff: D_i x 100 -1.996, example -1.903, supply control -0.018
largest mass-action gap 1.7e-05, flux-sum gap 4.5e-04 (relative)
finite face value, centre error: -0.99 % at t, -0.03 % at t/100
profile error in x/L: 0.0261 at t, 0.0020 at t/100
finite-supply centre formula, early test: -0.26 %
dense sinks: D_eff 3.984e-08 cm^2/s, C_m 2.799e+15 cm^-3, series 2.798e+15 cm^-3
neglected effects in the example:
  finite gold supply on C_m: -10.9 %
  C_I/C_s at centre: 1.30 %
  u where C_I = C_s: 0.0089
  vacancies on C_m (D_i x 100): 0.78 %
  vacancy share added to D_eff: face 50 %, centre 0.34 %
  sinks 1600 cm^-2 on C_m: +18.4 %
  rough gap 0.7 eV, band mass 1.1 m_e: n_i 1.0e+19 cm^-3, C_s_eq/n_i 9.6e-04
  rough energies 4.9 and 1.7 eV: +10 K changes C_m by 26 %
```
